# What splits longitudinal and transverse optical phonons in a polar cubic crystal

**Q:** In a polar cubic crystal the longitudinal optical (LO) phonon has a higher frequency than the transverse optical (TO) phonon. I put this down to the springs between neighbours. When the ions move along the wavevector $\mathbf q$, the bonds along $\mathbf q$ are stretched. When they move across it, those bonds are sheared. Stretching is harder than shearing, so LO lies higher. What is wrong with that?

**A:** You have counted only the bonds that lie along $\mathbf q$. Take the rock-salt structure, where each ion has six neighbours, two along each cube axis. Let a bond have stiffness $A$ against stretching and $B$ against sideways displacement. In a long optical wave, neighbouring cells move almost alike: one whole sublattice shifts rigidly against the other. Shift it along $x$. Two bonds are stretched and four are sheared, so the stiffness is
$$k=2A+4B .$$
Shift it along $y$, and again two bonds are stretched and four sheared. The wavevector may point along $x$, but the bonds in one cell have no record of that when $q\to0$.

**Q:** That might be luck, with neighbours on the cube axes. What about longer springs, or the tetrahedral bonds of a III-V semiconductor?

**A:** Let the restoring force be $F_a=-\sum_b K_{ab}w_b$, where $\mathbf w$ is the displacement of one sublattice relative to the other. A half-turn about $z$ reverses $x$ and $y$ but not $z$, so it changes the sign of $K_{xz}$ and $K_{yz}$. The crystal is unchanged, so both must vanish. A half-turn about $x$ removes $K_{xy}$ in the same way. A one-third turn about the body diagonal carries $x\to y\to z$, so the three diagonal elements are equal. Hence
$$K_{ab}=k\,\delta_{ab}$$
for springs of any finite range in the rock-salt, diamond and zincblende structures, which all have these rotations.

**Q:** A real phonon has finite $q$. Couldn't the springs split it then?

**A:** Yes, but only weakly when the wavelength is much longer than a cell. Finite-range springs give a matrix that can be expanded in powers of $\mathbf q$. Reversing $\mathbf q$ gives the complex conjugate matrix, so a linear term acting among the three optical modes must be imaginary. Since the matrix is Hermitian, that term is also antisymmetric. An antisymmetric matrix acts as a cross product, and cubic rotations leave one form, $ic\,\mathbf q\times\mathbf w$, with $c$ a real constant. The mirror planes of these structures reverse the sign of a cross product, so $c=0$. The spring splitting therefore starts at order $q^2$.

For scale, take rock-salt LiH with cube edge $a=0.408$ nm, and model springs $A=28.85$ N/m and $B=-2.31$ N/m. Then $k=2(28.85)-4(2.31)\approx48.5$ N/m. With all charges removed, at $q=0.2$ nm$^{-1}$ (a wavelength of 31 nm) and in a general direction, the three optical modes lie near 120 meV and spread over 0.008 meV. Halving $q$ reduces the spread in squared frequency by a factor of 4.00.

**Q:** So what does tell the two waves apart?

**A:** The electric field that the wave itself makes. Suppose the crystal has two ions per primitive cell of volume $v$, harmonic forces and no free carriers. Let $\mathbf w$ be the displacement of the positive sublattice relative to the negative one, and $\mathbf E$ the macroscopic field, averaged over a cell. Let $Ze$ be the Born charge: the cell dipole produced per unit of $\mathbf w$ at $\mathbf E=0$, including the response of the electrons. The same $Ze$ gives the force per unit field, because dipole and force are both derivatives of one energy, which contains the term $-Ze\,\mathbf w\cdot\mathbf E$ per cell. The two sublattices obey
$$m_+\ddot{\mathbf u}_+=-\kappa\mathbf w+Ze\mathbf E,\qquad m_-\ddot{\mathbf u}_-=+\kappa\mathbf w-Ze\mathbf E .$$
Divide each by its mass and subtract. With $1/\mu=1/m_++1/m_-$,
$$\mu\ddot{\mathbf w}=-\kappa\mathbf w+Ze\mathbf E .$$
Here $\kappa$ is the stiffness at zero macroscopic field. The polarization is
$$\mathbf P=\frac{Ze}{v}\mathbf w+\varepsilon_0(\varepsilon_\infty-1)\mathbf E,$$
where $\varepsilon_\infty$ is the dielectric constant with the ions held fixed. Therefore
$$\mathbf D=\varepsilon_0\mathbf E+\mathbf P=\varepsilon_0\varepsilon_\infty\mathbf E+\frac{Ze}{v}\mathbf w .$$

**Q:** Nothing there depends on direction either.

**A:** The direction enters through Maxwell's equations. Without free charge, $\mathbf q\cdot\mathbf D=0$. If retardation is negligible, which requires $q\gg\omega/c$, then $\mathbf q\times\mathbf E=0$, so $\mathbf E$ is parallel to $\mathbf q$.

For a transverse wave $\mathbf q\cdot\mathbf w=0$. The first condition becomes $\varepsilon_0\varepsilon_\infty\,\mathbf q\cdot\mathbf E=0$, and since $\mathbf E$ is parallel to $\mathbf q$, it vanishes. Thus
$$\mu\omega_{TO}^2=\kappa .$$

For a longitudinal wave $\mathbf w$, $\mathbf E$ and hence $\mathbf D$ are all parallel to $\mathbf q$. Then $\mathbf q\cdot\mathbf D=0$ requires $\mathbf D=0$, and
$$\mathbf E=-\frac{Ze}{\varepsilon_0\varepsilon_\infty v}\mathbf w .$$
The minus sign means that the force $Ze\mathbf E$ pulls the sublattices back together. It adds to the stiffness:
$$\mu\omega_{LO}^2=\kappa+\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty v}.$$
Subtracting the transverse result gives
$$\omega_{LO}^2-\omega_{TO}^2=\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty\mu v}.$$

In physical terms, a longitudinal wave piles up bound charge of density $-\nabla\cdot\mathbf P$ in sheets across $\mathbf q$, and these sheets make the field. In a transverse wave $\nabla\cdot\mathbf P=0$, so there are no such sheets.

**Q:** How strong is this field in numbers?

**A:** For LiH take the rough values $Z=1.0$, $\varepsilon_\infty=3.6$ and a TO energy of 73 meV. The cell volume is $v=a^3/4=0.01698$ nm$^3$, and $\mu=1.4615\times10^{-27}$ kg. The TO energy gives $\kappa=\mu\omega_{TO}^2=17.98$ N/m. The field adds
$$\frac{(1.602\times10^{-19})^2}{(8.854\times10^{-12})(3.6)(1.698\times10^{-29})}\ \text{N/m}\approx47.4\ \text{N/m}.$$
The field therefore contributes more than twice the stiffness that the transverse mode has altogether. The LO energy is
$$\hbar\omega_{LO}=73\sqrt{\frac{17.98+47.43}{17.98}}\ \text{meV}\approx139\ \text{meV}.$$
A relative displacement of 1 pm produces a field of magnitude 2.96 MV/cm, directed against the displacement. The splitting $\omega_{LO}-\omega_{TO}$ corresponds to 66 meV, against the 0.008 meV spread from springs at $q=0.2$ nm$^{-1}$.

**Q:** A static measurement should notice that charge too.

**A:** It does. In a static field the ions settle where $\kappa\mathbf w=Ze\mathbf E$. Put $\mathbf w=Ze\mathbf E/\kappa$ into $\mathbf D$:
$$\varepsilon_s=\varepsilon_\infty+\frac{Z^2e^2}{\varepsilon_0v\kappa}
=\varepsilon_\infty\left(1+\frac{Z^2e^2}{\varepsilon_0\varepsilon_\infty v\kappa}\right)
=\varepsilon_\infty\frac{\omega_{LO}^2}{\omega_{TO}^2}.$$
This is the Lyddane–Sachs–Teller relation. Here it gives $\varepsilon_s=3.6\,(1.907)^2\approx13.1$.

**Q:** I still have an objection. The field is the sum of Coulomb forces between ions. Those are forces between pairs of atoms, like springs. Why doesn't your symmetry argument remove them as well?

**A:** Because it needs a finite range. Displaced ions act on each other as dipoles, with forces falling as $1/r^3$, while the number of ions in a shell grows as $r^2$. Distant shells therefore matter, out to a radius of about one wavelength.

Cut the dipole forces off at radius $R$ and see what remains. Let the dipoles vary as $\cos(\mathbf q\cdot\mathbf r)$, with $n$ sites per volume treated as a continuum. For dipoles parallel to $\mathbf q$, the field at the origin per unit dipole, in units of $1/4\pi\varepsilon_0$, is
$$S_L=2\pi n\int_0^R\frac{dr}{r}\int_{-1}^{1}(3c^2-1)\cos(qrc)\,dc ,$$
where $c$ is the cosine of the angle between $\mathbf r$ and $\mathbf q$. Put $t=qr$ and $s(t)=\sin t/t$. Since $\int_{-1}^1\cos(tc)\,dc=2s$, differentiating twice gives $\int_{-1}^1c^2\cos(tc)\,dc=-2s''$. The inner integral is therefore
$$-6s''-2s=\frac{4\sin t}{t}+\frac{12\cos t}{t^2}-\frac{12\sin t}{t^3}.$$
Now define $g(t)=(\sin t-t\cos t)/t^3$. Its derivative is
$$g'=\frac{\sin t}{t^2}+\frac{3\cos t}{t^3}-\frac{3\sin t}{t^4},$$
so the inner integral divided by $t$ is $4g'$. Since $dr/r=dt/t$ and $g(0)=1/3$, with $x=qR$ we get
$$S_L=8\pi n\,[g(x)-g(0)]=-\frac{8\pi n}{3}\,[1-3g(x)] .$$
The dipole tensor has zero trace and its two transverse elements are equal, so $S_T=-S_L/2$. The difference is
$$S_L-S_T=\tfrac32S_L=-4\pi n\,f(x),\qquad f(x)=1-\frac{3(\sin x-x\cos x)}{x^3}.$$
For small $x$, $f\approx x^2/10$. With any fixed range the anisotropy vanishes as $q\to0$, as the spring argument says. For infinite range $f\to1$ at every nonzero $q$ in this continuum sum, and restoring $1/4\pi\varepsilon_0$ gives a field difference of $-\mathbf P/\varepsilon_0$, where $\mathbf P$ is $n$ times the dipole.

Direct sums over a face-centred cubic lattice, cut off at 24 cube edges, give fractions 0.0247, 0.0964, 0.6535 and 1.0821 for $qR=0.5$, 1, 3 and 6. The formula gives 0.0248, 0.0965, 0.6543 and 1.0839. The last value exceeds one because $\sin x-x\cos x$ is negative at $x=6$, an effect of the sharp cutoff.

**Q:** And the part of the dipole force that is the same for both waves?

**A:** It is present, and it is large. For infinite range $S_T=4\pi n/3$, which is a field $+\mathbf P/(3\varepsilon_0)$. The longitudinal case has the same term plus $-\mathbf P/\varepsilon_0$. So for point dipoles, which is a fair picture only where the charge clouds of neighbours overlap little, the field acting on an ion at a cubic site is
$$\mathbf E_{loc}=\mathbf E+\frac{\mathbf P}{3\varepsilon_0}.$$

Consider a model with bare ion charges $\pm Z_be$ and polarizability $\alpha$ on one sublattice, so that $\mathbf P=(Z_be\mathbf w+\alpha\mathbf E_{loc})/v$. Write $y=\alpha/(3\varepsilon_0v)$. Substitution gives
$$(1-y)\mathbf E_{loc}=\mathbf E+\frac{Z_be\mathbf w}{3\varepsilon_0v}.$$
With the ions fixed, $\mathbf w=0$ and $\mathbf P=\varepsilon_0(\varepsilon_\infty-1)\mathbf E$. Then $\mathbf E_{loc}=\mathbf E(\varepsilon_\infty+2)/3$, so $1-y=3/(\varepsilon_\infty+2)$. The force on the positive ion is
$$Z_be\mathbf E_{loc}=Ze\mathbf E+\frac{Z_bZe^2}{3\varepsilon_0v}\mathbf w,\qquad Z=\frac{Z_b(\varepsilon_\infty+2)}{3}.$$
The second term acts along $\mathbf w$ and weakens the spring equally in all directions:
$$\kappa=k-\frac{Z_bZe^2}{3\varepsilon_0v}.$$
To match the LiH inputs, $Z_b=0.536$ and $\kappa=48.47-30.49=17.98$ N/m. These are fitted model parameters, and $Z_b$ is not the true charge of an ion in LiH.

**Q:** Can you switch off the macroscopic field and leave the rest?

**A:** In this ion model, yes. The dipole forces are summed over the infinite lattice and the normal modes computed at $q=0.002$ nm$^{-1}$. Retardation is left out, so this small $q$ merely stands for the limit $q\to0$ of the formula. With all the dipole forces included, the optical modes lie at 73.00, 73.00 and 139.24 meV, in agreement with the formula. Removing the single term of the sum that represents the macroscopic field, with springs, charges and polarizability held fixed, gives 73.00, 73.00 and 73.00 meV.

**Q:** Then the springs are irrelevant?

**A:** To the difference of squares as $q\to0$, yes, at fixed $Z$, $\varepsilon_\infty$, $\mu$ and $v$. They do help to set $\omega_{TO}$, and
$$\omega_{LO}-\omega_{TO}=\frac{\omega_{LO}^2-\omega_{TO}^2}{\omega_{LO}+\omega_{TO}} .$$
Stiffer springs raise the denominator and reduce the gap.

Anharmonicity offers an example of such a change, since hydrogen is light and moves far. One oscillator at the TO frequency has, at 300 K,
$$\sigma^2=\frac{\hbar}{2\mu\omega_{TO}}\coth\frac{\hbar\omega_{TO}}{2k_BT},\qquad \sigma=0.019\ \text{nm},$$
which is 9% of the Li–H distance. If the repulsion falls as $e^{-r/\rho}$, so does its curvature. Averaging over a Gaussian spread along the bond multiplies it by $e^{\sigma^2/2\rho^2}$, or 1.16 for a rough $\rho=0.035$ nm. Applying this factor to all springs moves TO from 73 to 87 meV and LO from 139 to 147 meV. The gap shrinks from 66 to 60 meV, while $\hbar\sqrt{\omega_{LO}^2-\omega_{TO}^2}$ stays at 118.6 meV. This is a rough estimate of one effect that a harmonic model omits, and it counts motion along the bond only. Equal motion sideways lengthens the bond on average and roughly halves the stiffening. Thermal expansion and cubic anharmonic terms, which can also act the other way, are left out. The shift should not be added to a measured TO energy, which already contains the effect.

**Q:** Something still bothers me. At $q=0$ exactly there is no direction at all. How can cubic symmetry allow a splitting there?

**A:** In an infinite crystal it does not. Once $q$ is comparable with $\omega/c$, the transverse wave also carries a field. Maxwell's equations then give $c^2q^2\mathbf E=\omega^2\mathbf D/\varepsilon_0$. The equation of motion gives $\mathbf w=Ze\mathbf E/[\mu(\omega_{TO}^2-\omega^2)]$, so
$$\frac{c^2q^2}{\omega^2}=\varepsilon_\infty+\frac{Z^2e^2}{\varepsilon_0\mu v(\omega_{TO}^2-\omega^2)}=\varepsilon_\infty\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2},$$
where the last step uses the splitting formula. Multiplying out,
$$\varepsilon_\infty\omega^4-\omega^2(\varepsilon_\infty\omega_{LO}^2+c^2q^2)+c^2q^2\omega_{TO}^2=0 .$$
At $q=0$ the roots are $\omega^2=0$ and $\omega^2=\omega_{LO}^2$. The upper transverse branch meets the longitudinal mode, and the three vibrations are degenerate. The lower branch starts with slope $c/\sqrt{\varepsilon_s}$, so the scale of $q$ for this crossover is $\sqrt{\varepsilon_s}\,\omega_{TO}/c$. For LiH $\omega_{TO}/c=3.7\times10^{-4}$ nm$^{-1}$, which makes this scale $1.3\times10^{-3}$ nm$^{-1}$. The lower branch has reached 74% of TO there and 97% at $5\times10^{-3}$ nm$^{-1}$. At $q=0.2$ nm$^{-1}$ retardation lowers TO by about 0.001 meV.

**Q:** And in a thin film, where the crystal may be smaller than the wavelength?

**A:** Then the surfaces decide. Take a wide film, many atomic layers thick but thin compared with the wavelength of light, with no field outside, and displace the sublattices uniformly. If $\mathbf w$ is normal to the faces, continuity of normal $\mathbf D$ gives $\mathbf D=0$ inside, and the frequency is $\omega_{LO}$. If $\mathbf w$ lies in the plane, continuity of tangential $\mathbf E$ gives $\mathbf E=0$, and the frequency is $\omega_{TO}$. Neglecting altered springs at the surfaces, the bonds inside have the same stiffness in both cases. The difference is the charge on the faces.

**Q:** How does all this compare with real crystals, and with a transistor channel?

**A:** For LiH, measured values are roughly 140 meV for LO and 13 for $\varepsilon_s$, close to the model. This is weak evidence by itself, because $Z$ is a rough input that can be inferred from the splitting. The model leaves out phonon lifetimes and any change of $Z$ with displacement, and I have not sized either.

Ge is the contrasting case. Inversion about a bond centre exchanges its two identical atoms. It leaves $\mathbf w$ unchanged but reverses $\mathbf P$, so $Z=0$ and the formula gives no splitting. A Ge-like lattice with round springs of 120 and 10 N/m has its optical modes near 36.6 meV, spread over 0.003 meV at $q=0.2$ nm$^{-1}$.

A III-V channel is polar, but a doped one breaks the assumption of no free carriers. If the carriers could follow the wave perfectly and cancel $\mathbf E$, the longitudinal stiffness would fall to $\kappa$, and LO would drop all the way to TO. With the LiH numbers that limit is a fall from 139 to 73 meV. In GaAs, where TO and LO lie near 33 and 36 meV, it is only about 3 meV. Real carriers have inertia and do not follow perfectly. In a bulk gas of carriers at long wavelength and with little damping, they and the lattice form two coupled longitudinal modes, one below $\omega_{TO}$ and one above $\omega_{LO}$. Long here means that the mode energies exceed the energy of any electron-hole pair with wavevector $q$. For GaAs at $10^{18}$ cm$^{-3}$ and $q=0.2$ nm$^{-1}$ such pairs reach about 90 meV, so that wave is not long. The modes are then damped by pair excitation, and a phonon-like mode can lie between $\omega_{TO}$ and $\omega_{LO}$. Finding them needs the carriers' own equation of motion. The numerical output below lists the values used here.

## Values computed for the example and the checks

```
LiH rough inputs: a = 0.408 nm, Z = 1.0, eps_inf = 3.6, TO = 73.0 meV
masses Li, H = 6.940, 1.008 u
reduced mass = 0.8802 u = 1.4615e-27 kg
cell volume = 0.01698 nm^3
model bare charge = 0.5357 e
model polarizability volume = 0.001882 nm^3
spring stiffness k = 48.47 N/m
local-field softening, same for all modes = 30.49 N/m
stiffness at zero macroscopic field kappa = 17.98 N/m
radial, tangential bond springs = 28.85, -2.31 N/m
Born charge from ion model = 1.0000 e
eps_inf from ion model = 3.6000
stiffness added by macroscopic field = 47.43 N/m
sqrt(LO^2 - TO^2), formula = 118.57 meV
sqrt(LO^2 - TO^2), diagonalized = 118.57 meV
TO, LO for q -> 0 without retardation = 73.00, 139.24 meV
LO - TO = 66.24 meV; LO/TO = 1.9074
three optical modes, macroscopic field removed = 73.00, 73.00, 73.00 meV
static dielectric constant from ion model = 13.098
eps_inf (LO/TO)^2 = 13.098
LO field for 1 pm displacement = -2.960 MV/cm
LiH springs only, q = 0.2 1/nm: lowest optical = 119.86 meV
   spread = 0.00797 meV; squared-frequency spread ratio q : q/2 = 3.999
Ge springs only, q = 0.2 1/nm: lowest optical = 36.62 meV
   spread = 0.00339 meV; squared-frequency spread ratio q : q/2 = 4.000
Ge control inputs: a = 0.566 nm, springs = 120.0, 10.0 N/m
cutoff qR = 0.5: fraction summed = 0.0247, law = 0.0248
cutoff qR = 1.0: fraction summed = 0.0964, law = 0.0965
cutoff qR = 3.0: fraction summed = 0.6535, law = 0.6543
cutoff qR = 6.0: fraction summed = 1.0821, law = 1.0839
chosen wave q = 0.2 1/nm, wavelength = 31.4 nm
q / (2 pi/a) = 0.0130
optical modes at this q = 73.004, 73.012, 139.236 meV
light wavenumber omega_TO/c = 3.699e-04 1/nm
retardation lowers TO at chosen q by 1.19e-03 meV
upper transverse branch at q -> 0 with retardation = 139.24 meV
temperature = 300 K, repulsion range (rough) = 0.035 nm
rms relative displacement, one oscillator = 0.0191 nm
   as fraction of Li-H distance 0.204 nm = 0.094
anharmonic spring stiffening factor = 1.161
TO, LO with stiffened springs = 87.44, 147.33 meV
   their sqrt(LO^2 - TO^2) = 118.57 meV
```
